# The Exact Schrödinger–Poisson Jacobian and Its Matrix-Free Newton Solution: verification in Python

```python
# RESULT UNDER TEST
# Schroedinger-Poisson residual  F(V) = L V - b - 4 pi (n[V] - N_D)  has the Jacobian
#   J = L - 4 pi chi,
#   chi(z,z') = sum_ij D_ij psi_i psi_j(z) psi_i psi_j(z'),
#   D_ii = dN_i/dE_i (intrasubband), D_ij = (N_i-N_j)/(E_i-E_j) (intersubband).
# J is symmetric and J >= L > 0; Newton with matrix-free conjugate gradients is quadratic.
# V: electrostatic potential energy of an electron, L = -d/dz eps d/dz, b: gate boundary
# term, N_i: sheet density of subband i with energy E_i, chemical potential zero.
# Atomic units inside; nm, eV, cm^-2 in the output.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq
from scipy.sparse import bmat, csc_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import expit, spence

HARTREE = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius') * 1e9            # nm
CM2 = (1e7 / BOHR) ** 2                         # bohr^-2 -> cm^-2
PI4 = 4 * np.pi

# Rough typical parameters of a GaAs/AlGaAs modulation-doped well
TEMPERATURE = 300.0
MASS, MASS_BARRIER = 0.067, 0.092
EPS_WELL, EPS_BARRIER = 12.9, 12.0
OFFSET, SCHOTTKY = 0.25, 0.90                   # eV
GAP_WELL, GAP_BARRIER = 1.42, 1.80              # eV
DONOR_DEPTH = 0.05                              # eV, used only to size ionization
WELL_LEFT, WELL_RIGHT, LENGTH, DONOR_Z = 20.0, 40.0, 60.0, 15.0   # nm
DONOR_SHEET = 3.7e12                            # cm^-2

KT = sc.k * TEMPERATURE / sc.e / HARTREE
DOS = MASS / np.pi                              # two spins


def filling(energy, mu=0.0):
    return DOS * KT * np.logaddexp(0.0, (mu - energy) / KT)


def filling_slope(energy):
    return -DOS * expit(-energy / KT)


def fermi_one(eta):
    return -spence(1.0 + np.exp(eta))


class Device:
    def __init__(self, step_nm, gate_volts=0.0):
        self.h = step_nm / BOHR
        count = int(round(LENGTH / step_nm)) - 1
        self.z = np.round(step_nm * np.arange(1, count + 1), 6)
        face = self.z - step_nm / 2
        self.eps = np.where((face > WELL_LEFT) & (face < WELL_RIGHT),
                            EPS_WELL, EPS_BARRIER)
        self.inside = 0.5 * (np.sign(self.z - WELL_LEFT) - np.sign(self.z - WELL_RIGHT))
        self.band = OFFSET * (1 - self.inside) / HARTREE
        self.donor_node = int(np.argmin(abs(self.z - DONOR_Z)))
        self.donors = np.zeros(count)
        self.donors[self.donor_node] = DONOR_SHEET / CM2 / self.h
        self.v_gate = (SCHOTTKY - OFFSET - gate_volts) / HARTREE
        right = np.append(self.eps[1:], 0.0)    # zero field at the back
        self.poisson = csc_matrix(diags(
            [-self.eps[1:], self.eps + right, -self.eps[1:]], [-1, 0, 1]) / self.h ** 2)
        self.gate_unit = np.zeros(count)
        self.gate_unit[0] = self.eps[0] / self.h ** 2
        self.solve_poisson = splu(self.poisson).solve
        self.scale = self.norm(PI4 * self.donors)
        self.off = np.full(count - 1, -0.5 / (MASS * self.h ** 2))

    def norm(self, f):
        return np.sqrt(f @ self.solve_poisson(f))

    def diagonal(self, v):
        return 1.0 / (MASS * self.h ** 2) + self.band + v

    def states(self, v):
        return eigh_tridiagonal(self.diagonal(v), self.off)

    def density(self, v):
        energy, c = self.states(v)
        return (c ** 2) @ filling(energy) / self.h

    def residual(self, v):
        return (self.poisson @ v - self.v_gate * self.gate_unit
                - PI4 * (self.density(v) - self.donors))

    def functional(self, v):
        energy = self.states(v)[0]
        jumps = np.diff(np.concatenate(([self.v_gate], v)))
        field = (self.eps * jumps ** 2).sum() / (8 * np.pi * self.h)
        omega = -DOS * KT ** 2 * fermi_one(-energy / KT).sum()
        return field + self.h * self.donors @ v - omega

    def empty_start(self):
        return self.solve_poisson(self.v_gate * self.gate_unit - PI4 * self.donors)


def matrix_free_response(dev, v):
    """Return the action of chi, from one bordered linear solve per occupied subband."""
    energy, c = dev.states(v)
    number = int(np.sum(energy < 36 * KT))
    fill, slope = filling(energy), filling_slope(energy)
    factors = []
    for i in range(number):
        shifted = diags([dev.off, dev.diagonal(v) - energy[i], dev.off], [-1, 0, 1])
        border = csc_matrix(c[:, i:i + 1])
        factors.append(splu(bmat([[shifted, border], [border.T, None]], format='csc')))

    def respond(w):
        total = np.zeros_like(w)
        for i in range(number):
            psi = c[:, i]
            mean = (psi * psi) @ w
            change = factors[i].solve(np.append((mean - w) * psi, 0.0))[:-1]
            total += slope[i] * mean * psi ** 2 + 2 * fill[i] * psi * change
        return total / dev.h
    respond.number = number
    return respond


def conjugate_gradient(apply, rhs, precondition, rtol, limit=6000):
    x, r = np.zeros_like(rhs), rhs.copy()
    s = precondition(r)
    p, rs = s.copy(), r @ s
    target = rtol ** 2 * rs
    for iteration in range(1, limit + 1):
        q = apply(p)
        curvature = p @ q
        assert curvature > 0
        step = rs / curvature
        x += step * p
        r -= step * q
        s = precondition(r)
        new = r @ s
        if new <= target:
            return x, iteration
        p = s + (new / rs) * p
        rs = new
    raise AssertionError('conjugate gradients did not converge')


def jacobian_solve(dev, v, rhs, rtol, preconditioned=True):
    respond = matrix_free_response(dev, v)
    pre = dev.solve_poisson if preconditioned else (lambda r: r.copy())
    x, its = conjugate_gradient(lambda w: dev.poisson @ w - PI4 * respond(w),
                                rhs, pre, rtol)
    return x, its, respond


def newton(dev, v):
    """Newton with backtracking on the convex functional; returns polished V and path."""
    path = []
    for _ in range(40):
        f = dev.residual(v)
        size = dev.norm(f) / dev.scale
        if size < 1e-10:
            path.append((v, size, 0, 0.0))
            return v + jacobian_solve(dev, v, -f, 1e-6)[0], path
        d, its, _r = jacobian_solve(dev, v, -f, max(1e-12, min(0.1, size)))
        start, slope = dev.functional(v), dev.h * (f @ d) / PI4
        assert slope < 0
        t = 1.0
        while dev.functional(v + t * d) > start + 1e-4 * t * slope + 1e-11 * abs(start):
            t /= 2
            assert t > 1e-4
        path.append((v, size, its, t))
        v = v + t * d
    raise AssertionError('Newton did not converge')


def dense_response(dev, v):
    """chi and its intrasubband part from the explicit sum over all pairs of states."""
    energy, c = dev.states(v)
    fill, slope = filling(energy), filling_slope(energy)
    gap = energy[:, None] - energy[None, :]
    close = abs(gap) < 1e-9
    divided = np.where(close, slope[:, None],
                       (fill[:, None] - fill[None, :]) / np.where(close, 1.0, gap))
    pairs = (c[:, :, None] * c[:, None, :]).reshape(len(v), -1)
    full = (pairs * divided.ravel()) @ pairs.T / dev.h
    intra = (c ** 2 * slope) @ (c ** 2).T / dev.h
    return full, intra


def biggest(a):
    return np.max(np.abs(a))


print(f'T = {TEMPERATURE:.0f} K, kT = {KT*HARTREE*1e3:.2f} meV, mass = {MASS} m_e')
print(f'barrier/well/back barrier = {WELL_LEFT:.0f}/{WELL_RIGHT-WELL_LEFT:.0f}/'
      f'{LENGTH-WELL_RIGHT:.0f} nm, donors at {DONOR_Z:.0f} nm')
print(f'donor sheet = {DONOR_SHEET:.2e} cm^-2, eps well/barrier = {EPS_WELL}/{EPS_BARRIER}')
print(f'band offset = {OFFSET} eV, gate barrier = {SCHOTTKY} eV')

# ---- Structure of the Jacobian on a small grid ----
small = Device(0.5)
root, _path = newton(small, small.empty_start())
chi, chi_intra = dense_response(small, root)
size = len(root)
chi_fd = np.empty((size, size))
delta = 1e-5
for k in range(size):
    kick = np.zeros(size)
    kick[k] = delta
    chi_fd[:, k] = (small.density(root + kick) - small.density(root - kick)) / (2 * delta)
kernel_error = biggest(chi_fd - chi) / biggest(chi)
asymmetry = biggest(chi_fd - chi_fd.T) / biggest(chi_fd)
assert kernel_error < 1e-6 and asymmetry < 1e-6
laplace = small.poisson.toarray()
lam, modes = eigh(-PI4 * (chi + chi.T) / 2, laplace)
lam_fd = eigh(-PI4 * (chi_fd + chi_fd.T) / 2, laplace, eigvals_only=True)
assert lam[0] > -1e-9 and lam_fd[0] > -1e-5 * lam_fd[-1]
low_j = eigvalsh(laplace - PI4 * (chi_fd + chi_fd.T) / 2)[0]
low_l = eigvalsh(laplace)[0]
assert low_j > low_l > 0
rng = np.random.default_rng(4)
probe = rng.standard_normal(size)
exact_action = chi @ probe
free_error = biggest(matrix_free_response(small, root)(probe) - exact_action) \
    / biggest(exact_action)
assert free_error < 1e-7
print('--- Jacobian, 0.5 nm grid ---')
print(f'kernel vs finite differences, rel. error = {kernel_error:.1e}')
print(f'asymmetry of finite-difference response = {asymmetry:.1e}')
print(f'matrix-free vs explicit sum, rel. error = {free_error:.1e}')
print(f'lowest eigenvalue of J / lowest of L = {low_j/low_l:.3f}')
print(f'eigenvalues of L^-1 J: min {1+lam[0]:.6f}, max {1+lam[-1]:.3f}')
print(f'eigenvalues of L^-1 J above 1.01: {int(np.sum(lam > 0.01))} of {size}')

# Gradient of the convex functional, away from the solution
cold = small.empty_start()
wave = np.sin(np.pi * small.z / LENGTH) + np.sin(2 * np.pi * small.z / LENGTH)
wave /= biggest(wave)
numeric = (small.functional(cold + 1e-5 * wave)
           - small.functional(cold - 1e-5 * wave)) / 2e-5
analytic = small.h * small.residual(cold) @ wave / PI4
assert abs(numeric / analytic - 1) < 1e-5
print(f'functional gradient, rel. error = {abs(numeric/analytic-1):.1e}')

# Response at fixed electron number
energy, c = small.states(root)
slope = filling_slope(energy)
by_mu = -(c ** 2) @ slope / small.h
chi_closed = chi + small.h * np.outer(by_mu, by_mu) / (-slope.sum())
total = filling(energy).sum()


def closed_density(v):
    e, vec = small.states(v)
    mu = brentq(lambda m: filling(e, m).sum() / total - 1, -0.05, 0.05, xtol=1e-16)
    return (vec ** 2) @ filling(e, mu) / small.h


numeric = (closed_density(root + 1e-5 * wave) - closed_density(root - 1e-5 * wave)) / 2e-5
closed_error = biggest(numeric - chi_closed @ wave) / biggest(numeric)
assert closed_error < 1e-4
assert eigvalsh((chi_closed + chi_closed.T) / 2)[-1] < 1e-10 * biggest(chi)
assert biggest(chi_closed @ np.ones(size)) < 1e-8 * biggest(by_mu)
print(f'fixed-number response, rel. error = {closed_error:.1e}')

# Error factors of the simpler iterations, started along their worst modes
tiny = 1e-5 / HARTREE
mode = modes[:, -1] / biggest(modes[:, -1])
after = root + tiny * mode
after = after - small.solve_poisson(small.residual(after))
picard_factor = biggest(after - root) / tiny
assert abs(picard_factor / lam[-1] - 1) < 0.02
j_intra = laplace - PI4 * chi_intra
inter = -PI4 * (chi - chi_intra)
rho, rho_modes = eigh((inter + inter.T) / 2, (j_intra + j_intra.T) / 2)
mode = rho_modes[:, -1] / biggest(rho_modes[:, -1])


def intra_step(v):
    own = dense_response(small, v)[1]
    return v - np.linalg.solve(laplace - PI4 * own, small.residual(v))


intra_factor = biggest(intra_step(root + tiny * mode) - root) / tiny
assert abs(intra_factor / rho[-1] - 1) < 0.02
print(f'undamped fixed point: error factor {picard_factor:.3f}, predicted {lam[-1]:.3f}')
print(f'intrasubband-only: error factor {intra_factor:.4f}, predicted {rho[-1]:.4f}')

# Order of one step with and without intersubband terms
full_errors, intra_errors = [], []
for shift in (4e-4, 2e-4, 1e-4):
    v = root + shift / HARTREE * wave
    d = jacobian_solve(small, v, -small.residual(v), 1e-11)[0]
    full_errors.append(biggest(v + d - root) * HARTREE)
    intra_errors.append(biggest(intra_step(v) - root) * HARTREE)
order_full = np.log2(np.array(full_errors[:-1]) / full_errors[1:])
order_intra = np.log2(np.array(intra_errors[:-1]) / intra_errors[1:])
assert np.all(abs(order_full - 2) < 0.1) and np.all(abs(order_intra - 1) < 0.2)
print(f'order of one step: exact J {order_full[-1]:.3f}, intra-only {order_intra[-1]:.3f}')
print(f'error after step from 0.1 meV: exact {full_errors[-1]:.2e} eV, '
      f'intra-only {intra_errors[-1]:.2e} eV')

# Independent road to the solution: damped fixed-point iteration
mixing = 1 / (2 + lam[-1])
v, picard_steps = small.empty_start(), 0
while biggest(v - root) * HARTREE > 1e-8:
    v = v - mixing * small.solve_poisson(small.residual(v))
    picard_steps += 1
    assert picard_steps < 1500
print(f'damped fixed point: mixing {mixing:.4f}, {picard_steps} steps to 1e-8 eV')

# ---- Mesh dependence and the main calculation ----
print('--- meshes: step nm, n_s cm^-2, Newton steps, CG with L^-1, plain CG ---')
sheets, counts, plain_counts = [], [], []
for step_nm in (0.5, 0.25, 0.125):
    dev = Device(step_nm)
    v, path = newton(dev, dev.empty_start())
    its = jacobian_solve(dev, v, dev.gate_unit, 1e-10)[1]
    plain = jacobian_solve(dev, v, dev.gate_unit, 1e-10, False)[1]
    sheets.append(dev.density(v).sum() * dev.h * CM2)
    counts.append(its)
    plain_counts.append(plain)
    print(f'{step_nm:.3f}  {sheets[-1]:.4e}  {len(path)-1}  {its}  {plain}')
    if step_nm == 0.25:
        main, solution, history = dev, v, path
assert max(counts) - min(counts) <= 3 and plain_counts[2] > 1.5 * plain_counts[0]
assert abs(sheets[2] - sheets[1]) < 0.5 * abs(sheets[1] - sheets[0])

print('--- Newton, 0.25 nm: k, rel. residual, max error eV, CG its, step length ---')
errors = [biggest(item[0] - solution) * HARTREE for item in history]
for k, (item, err) in enumerate(zip(history, errors)):
    print(f'{k}  {item[1]:.2e}  {err:.2e}  {item[2]}  {item[3]:.2f}')
constants = [b / a ** 2 for a, b in zip(errors[:-1], errors[1:]) if a < 0.02 and b > 1e-11]
assert constants and max(constants) < 100
print(f'largest e(k+1)/e(k)^2 below 20 meV = {max(constants):.2f} per eV')

energy, c = main.states(solution)
fill = filling(energy)
density = main.density(solution)
sheet = density.sum() * main.h
print('--- results, 0.25 nm grid, energies from the chemical potential ---')
for i in range(3):
    print(f'subband {i}: E = {energy[i]*HARTREE*1e3:.2f} meV, N = {fill[i]*CM2:.3e} cm^-2')
occupied = matrix_free_response(main, solution).number
outside = 1 - (main.inside @ density) * main.h / sheet
print(f'subbands kept in response: {occupied}; electrons outside well: {100*outside:.2f} %')

# Gate capacitance from one Jacobian solve and from re-solved devices
dv, _its, respond = jacobian_solve(main, solution, -main.gate_unit, 1e-11)
unit = CM2 / HARTREE * sc.e * 1e6
capacitance = respond(dv).sum() * main.h * unit
shifted_sheets = []
for volts in (1e-3, -1e-3):
    other = Device(0.25, volts)
    v = newton(other, solution)[0]
    shifted_sheets.append(other.density(v).sum() * other.h * CM2)
check = (shifted_sheets[0] - shifted_sheets[1]) / 2e-3 * sc.e * 1e6
assert abs(capacitance / check - 1) < 2e-3
print(f'gate capacitance: Jacobian {capacitance:.5f}, re-solved {check:.5f} uF/cm2')

# ---- Size of neglected effects ----
print('--- neglected effects ---')
exchange = -(3 * density / np.pi) ** (1 / 3) / EPS_WELL
print(f'zero-T local exchange shift of E0 = {(c[:,0]**2)@exchange*HARTREE*1e3:.2f} meV')
faces = np.append(main.z - 0.125, main.z[-1] + 0.125)
inverse = np.where((faces > WELL_LEFT) & (faces < WELL_RIGHT), 1 / MASS, 1 / MASS_BARRIER)
two_mass = eigh_tridiagonal((inverse[:-1] + inverse[1:]) / (2 * main.h ** 2)
                            + main.band + solution,
                            -inverse[1:-1] / (2 * main.h ** 2), eigvals_only=True)
print(f'barrier-mass shift of E0 = {(two_mass[0]-energy[0])*HARTREE*1e3:.2f} meV')
kinetic = energy[0] - (c[:, 0] ** 2) @ (main.band + solution)
eta = -energy[0] / KT
carrier = (kinetic + KT * fermi_one(eta) / np.logaddexp(0, eta)) * HARTREE
print(f'nonparabolic shift at mean carrier energy, rough = {-(1-MASS)**2/GAP_WELL*carrier**2*1e3:.2f} meV')
edge = main.band + solution
donor_edge = edge[main.donor_node] * HARTREE
neutral = 1 / (1 + 0.5 * np.exp((donor_edge - DONOR_DEPTH) / (KT * HARTREE)))
source = np.zeros_like(solution)
source[main.donor_node] = -PI4 / main.h
dv, _its, respond = jacobian_solve(main, solution, source, 1e-10)
gain = respond(dv).sum() * main.h
print(f'band edge at donors = {donor_edge:.4f} eV; neutral donors '
      f'({DONOR_DEPTH} eV deep) = {100*neutral:.2f} %')
print(f'electrons per added donor = {gain:.3f}; n_s lost, first order = '
      f'{neutral*DONOR_SHEET*gain:.2e} cm^-2')
barrier = main.z < WELL_LEFT
decay = np.sqrt(2 * MASS * np.maximum(edge[barrier] - energy[0], 0))
print(f'WKB gate transmission at E0, well mass in barrier = {np.exp(-2*main.h*decay.sum()):.1e}')
gate_field = abs(main.v_gate - solution[0]) * HARTREE / 0.25 * 10
drop = SCHOTTKY - donor_edge
assert drop < GAP_BARRIER
print(f'gate-barrier field = {gate_field:.3f} MV/cm; drop {drop:.3f} eV, '
      f'gap {GAP_BARRIER} eV')
print('ALL CHECKS PASSED')
```

Printed output:

```
T = 300 K, kT = 25.85 meV, mass = 0.067 m_e
barrier/well/back barrier = 20/20/20 nm, donors at 15 nm
donor sheet = 3.70e+12 cm^-2, eps well/barrier = 12.9/12.0
band offset = 0.25 eV, gate barrier = 0.9 eV
--- Jacobian, 0.5 nm grid ---
kernel vs finite differences, rel. error = 2.4e-07
asymmetry of finite-difference response = 2.8e-08
matrix-free vs explicit sum, rel. error = 2.9e-14
lowest eigenvalue of J / lowest of L = 3.541
eigenvalues of L^-1 J: min 1.000000, max 6.997
eigenvalues of L^-1 J above 1.01: 4 of 119
functional gradient, rel. error = 2.4e-07
fixed-number response, rel. error = 1.1e-06
undamped fixed point: error factor 5.998, predicted 5.997
intrasubband-only: error factor 0.2537, predicted 0.2537
order of one step: exact J 2.001, intra-only 0.995
error after step from 0.1 meV: exact 5.84e-08 eV, intra-only 1.23e-05 eV
damped fixed point: mixing 0.1250, 100 steps to 1e-8 eV
--- meshes: step nm, n_s cm^-2, Newton steps, CG with L^-1, plain CG ---
0.500  4.9475e+11  7  6  121
0.250  4.9493e+11  7  6  245
0.125  4.9498e+11  7  6  492
--- Newton, 0.25 nm: k, rel. residual, max error eV, CG its, step length ---
0  4.53e+00  2.05e-01  1  1.00
1  1.02e+00  7.89e-02  1  1.00
2  2.42e-01  2.93e-02  1  1.00
3  4.52e-02  8.35e-03  2  1.00
4  2.90e-03  5.28e-04  3  1.00
5  1.43e-05  2.48e-06  4  1.00
6  3.69e-10  7.91e-11  6  1.00
7  7.83e-15  1.90e-15  0  0.00
largest e(k+1)/e(k)^2 below 20 meV = 12.86 per eV
--- results, 0.25 nm grid, energies from the chemical potential ---
subband 0: E = 11.68 meV, N = 3.564e+11 cm^-2
subband 1: E = 44.66 meV, N = 1.184e+11 cm^-2
subband 2: E = 94.31 meV, N = 1.860e+10 cm^-2
subbands kept in response: 20; electrons outside well: 2.06 %
gate capacitance: Jacobian 0.37511, re-solved 0.37511 uF/cm2
--- neglected effects ---
zero-T local exchange shift of E0 = -7.38 meV
barrier-mass shift of E0 = -0.92 meV
nonparabolic shift at mean carrier energy, rough = -1.03 meV
band edge at donors = 0.1750 eV; neutral donors (0.05 eV deep) = 1.56 %
electrons per added donor = 0.530; n_s lost, first order = 3.06e+10 cm^-2
WKB gate transmission at E0, well mass in barrier = 3.1e-15
gate-barrier field = 0.483 MV/cm; drop 0.725 eV, gap 1.8 eV
ALL CHECKS PASSED
```
